# Flux-averaged specularity of a rough wall for isotropic phonons: a numerical check

```python
"""
Result under test: the Kirchhoff specularity p = exp(-a cos^2 theta), with
a = 4 k^2 sigma^2, averaged over isotropic phonon flux striking a rough wall,
equals P(a) = (1 - exp(-a)) / a.
k: wavenumber; sigma: rms wall height; theta: angle from the wall normal;
mu = cos(theta); corr: correlation length of the wall, whose height
correlation is sigma^2 exp(-r^2/corr^2).
The program also sizes effects which this scalar, one-wavelength model omits.
Lengths are in nm and wavenumbers in rad/nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf


def flux_mean(a):
    return -np.expm1(-a) / a


def density_mean(a):
    return np.sqrt(np.pi) * erf(np.sqrt(a)) / (2 * np.sqrt(a))


# --- Phase of a displaced mirror: normal derivative must vanish at z = h ---
kz_test, h_test, dz = 0.7, 0.9, 1e-5


def mirror_field(z):
    reflected = np.exp(-2j * kz_test * h_test) * np.exp(1j * kz_test * z)
    return np.exp(-1j * kz_test * z) + reflected


slope = (mirror_field(h_test + dz) - mirror_field(h_test - dz)) / (2 * dz)
assert abs(slope) < 1e-8

# --- Gaussian height average of the phase factor, by quadrature ---
for q_sigma in (0.3, 1.0, 2.0):
    amplitude = quad(lambda t: np.exp(-t * t / 2) * np.cos(q_sigma * t)
                     / np.sqrt(2 * np.pi), -12, 12, limit=200)[0]
    assert abs(amplitude**2 - np.exp(-q_sigma**2)) < 1e-9

# --- Flux average: count isotropic phonons that really reach a wall ---
# Distances to the wall are uniform in (0, 1); each phonon travels length 1.
rng = np.random.default_rng(12345)
n_phonons = 2_000_000
distance = rng.random(n_phonons)
direction = rng.uniform(-1, 1, n_phonons)
mu_hits = direction[direction > distance]
for a_test in (0.4, 1.6, 6.0):
    sample = np.exp(-a_test * mu_hits**2)
    error = sample.std() / np.sqrt(sample.size)
    assert abs(sample.mean() - flux_mean(a_test)) < 5 * error
    assert abs(sample.mean() - density_mean(a_test)) > 20 * error
    direct = quad(lambda m: 2 * m * np.exp(-a_test * m * m), 0, 1)[0]
    assert abs(direct - flux_mean(a_test)) < 1e-10
    plain = quad(lambda m: np.exp(-a_test * m * m), 0, 1)[0]
    assert abs(plain - density_mean(a_test)) < 1e-10

# --- Smooth and rough limits, from the defining integral ---
smooth = quad(lambda m: 2 * m * np.exp(-0.1 * m * m), 0, 1)[0]
assert abs(smooth - (1 - 0.1 / 2 + 0.1**2 / 6)) < 0.1**3 / 20
rough = quad(lambda m: 2 * m * np.exp(-40 * m * m), 0, 1)[0]
assert abs(rough * 40 - 1) < 1e-8


# --- First-order loss from a corrugated wall, against a numerical solution ---
def grating_loss(kind, height=0.01, k=1.0, k_par=0.4, g=0.25, n_max=5):
    """Specular loss of z = height*cos(g x), by matching plane waves."""
    orders = np.arange(-n_max, n_max + 1)
    kx = k_par + g * orders
    kz = np.sqrt((k**2 - kx**2).astype(complex))
    kz_in = np.sqrt(k**2 - k_par**2)
    x = 2 * np.pi / g * np.arange(orders.size) / orders.size
    h = height * np.cos(g * x)
    dh = -height * g * np.sin(g * x)
    incoming = np.exp(1j * (k_par * x - kz_in * h))
    outgoing = np.exp(1j * (np.outer(x, kx) + np.outer(h, kz)))
    if kind == "derivative":
        incoming = incoming * 1j * (-kz_in - dh * k_par)
        outgoing = outgoing * 1j * (kz[None, :] - np.outer(dh, kx))
    amplitudes = np.linalg.solve(outgoing, -incoming)
    numerical = 1 - abs(amplitudes[n_max])**2
    first_order = 0.0
    for kx_out in (k_par - g, k_par + g):
        kz_out = np.sqrt(k**2 - kx_out**2)
        if kind == "derivative":
            strength = 4 * (k**2 - k_par * kx_out)**2 / (kz_in * kz_out)
        else:
            strength = 4 * kz_in * kz_out
        first_order += strength * (height / 2)**2
    return numerical, first_order


for kind in ("field", "derivative"):
    numerical, first_order = grating_loss(kind)
    assert abs(numerical / first_order - 1) < 0.01


# --- Flux-averaged first-order loss for a random wall, relative to a/2 ---
def loss_ratio(k_corr, kind, n_theta=120, n_phi=200):
    nodes, weights = np.polynomial.legendre.leggauss(n_theta)
    theta = (nodes + 1) * np.pi / 4
    s, m = np.sin(theta), np.cos(theta)
    w = weights * np.pi / 4 * s
    cos_phi = np.cos((np.arange(n_phi) + 0.5) * np.pi / n_phi)
    dot = s[:, None, None] * s[None, :, None] * cos_phi
    q2 = s[:, None, None]**2 + s[None, :, None]**2 - 2 * dot
    if kind == "derivative":
        strength = (1 - dot)**2
    else:
        strength = (m[:, None, None] * m[None, :, None])**2
    over_phi = (np.exp(-k_corr**2 * q2 / 4) * strength).sum(axis=2)
    over_phi *= 2 * np.pi / n_phi
    return k_corr**2 / np.pi * (w @ over_phi @ w)


for kind in ("field", "derivative"):
    far = abs(loss_ratio(40.0, kind) - 1)
    near = abs(loss_ratio(10.0, kind) - 1)
    assert far < 0.02 and far < near


# --- Film path factor, against an explicit sum along the path ---
# Model: non-specular phonons leave the wall fully diffusely, carrying no net
# heat along the film. If k*corr >> 1 and corr >> sigma, they leave near the
# specular direction instead and keep most of their heat current, so the true
# ratio is higher.
def path_factor(m, p, thickness_over_mfp):
    survive = np.exp(-thickness_over_mfp / m)
    loss = (1 - p) * m / thickness_over_mfp * (1 - survive)
    return 1 - loss / (1 - p * survive)


step = 0.005
path = (np.arange(6000) + 0.5) * step
start = (np.arange(200) + 0.5) / 200
for m_test, p_test in ((0.6, 0.5), (0.9, 0.8)):
    hits = np.floor(start[:, None] + m_test * path[None, :])
    explicit = (np.exp(-path) * p_test**hits).sum(axis=1).mean() * step
    assert abs(explicit - path_factor(m_test, p_test, 1.0)) < 2e-3


def film_factor(specularity, thickness_over_mfp):
    return quad(lambda m: 1.5 * (1 - m * m)
                * path_factor(m, specularity(m), thickness_over_mfp),
                0, 1, limit=400)[0]


assert abs(film_factor(lambda m: 1.0, 0.01) - 1) < 1e-10

# --- Worked example: rough, rounded values in the regime of NaCl near 2 K ---
wavelength, sigma, corr = 20.0, 1.0, 20.0
speed, speed_l, speed_t = 3000.0, 4500.0, 2600.0        # m/s
temperature = 2.0                                       # K
thickness, mfp = 200.0, 20000.0
k = 2 * np.pi / wavelength
a = 4 * k**2 * sigma**2
P = flux_mean(a)
frequency = speed / (wavelength * 1e-9)                 # Hz
x_phonon = const.h * frequency / (const.k * temperature)

cos2_median = -np.log((1 + np.exp(-a)) / 2) / a
theta_median = np.degrees(np.arccos(np.sqrt(cos2_median)))
grazing_part = quad(lambda m: 2 * m * np.exp(-a * m * m),
                    0, np.sqrt(cos2_median))[0]
assert abs(grazing_part / P - 0.5) < 1e-9


# Thermal spectrum: weight of heat carried per small temperature difference
def thermal_weight(x):
    return x**4 / (4 * np.sinh(x / 2)**2)


x_peak = minimize_scalar(lambda x: -thermal_weight(x),
                         bounds=(1, 8), method="bounded").x
k_thermal = const.k * temperature / (const.hbar * speed) * 1e-9
spectrum_norm = quad(thermal_weight, 1e-6, 60, limit=200)[0]
P_thermal = quad(lambda x: thermal_weight(x)
                 * flux_mean(4 * (k_thermal * x * sigma)**2),
                 1e-6, 60, limit=200)[0] / spectrum_norm

# Polarizations at the same frequency; flux per mode goes as 1/speed^2
k_l = 2 * np.pi * frequency / speed_l * 1e-9
k_t = 2 * np.pi * frequency / speed_t * 1e-9
P_l = flux_mean(4 * k_l**2 * sigma**2)
P_t = flux_mean(4 * k_t**2 * sigma**2)
weight_l, weight_t = 1 / speed_l**2, 2 / speed_t**2
P_modes = (weight_l * P_l + weight_t * P_t) / (weight_l + weight_t)
debye_speed = ((1 / speed_l**3 + 2 / speed_t**3) / 3)**(-1 / 3)


# Longitudinal wave turned wholly into a transverse one at the wall
def converted(m):
    kz_sum = k_l * m + np.sqrt(k_t**2 - k_l**2 * (1 - m * m))
    return 2 * m * np.exp(-(sigma * kz_sum)**2)


P_converted = quad(converted, 0, 1)[0]

ratio_field = loss_ratio(k * corr, "field")
ratio_derivative = loss_ratio(k * corr, "derivative")
film_angle = film_factor(lambda m: np.exp(-a * m * m), thickness / mfp)
film_constant = film_factor(lambda m: P, thickness / mfp)

print("EXAMPLE INPUTS (rough values, regime of NaCl near 2 K)")
print(f"phonon wavelength = {wavelength:.1f} nm")
print(f"rms wall height sigma = {sigma:.1f} nm")
print(f"wall correlation length = {corr:.1f} nm")
print(f"mean sound speed = {speed/1000:.1f} km/s")
print(f"longitudinal sound speed = {speed_l/1000:.1f} km/s")
print(f"transverse sound speed = {speed_t/1000:.1f} km/s")
print(f"temperature = {temperature:.1f} K")
print(f"film thickness = {thickness:.0f} nm")
print(f"bulk mean free path = {mfp:.0f} nm")
print("MAIN RESULT")
print(f"wavenumber k = {k:.4f} rad/nm")
print(f"a = 4 k^2 sigma^2 = {a:.4f} (no unit)")
print(f"flux-averaged specularity P = {P:.4f} (no unit)")
print(f"small-a series to a^2 = {1-a/2+a*a/6:.4f} (no unit)")
print(f"normal-incidence value exp(-a) = {np.exp(-a):.4f} (no unit)")
print(f"density average = {density_mean(a):.4f} (no unit)")
print(f"half of specular flux beyond angle = {theta_median:.2f} degrees")
print("ROUGHNESS TABLE: sigma (nm), a, exp(-a), P, density average")
for s_nm in (0.5, 1.0, 2.0, 4.0):
    a_s = 4 * k**2 * s_nm**2
    print(f"{s_nm:.1f} nm  {a_s:.4f}  {np.exp(-a_s):.3e}  "
          f"{flux_mean(a_s):.4f}  {density_mean(a_s):.4f}")
print("COUNTING TEST")
print(f"phonons launched = {n_phonons}, reaching wall = {mu_hits.size}")
print(f"counted P at example a = {np.exp(-a*mu_hits**2).mean():.4f}")
print("SIZE OF NEGLECTED EFFECTS")
print(f"phonon frequency = {frequency/1e9:.1f} GHz")
print(f"phonon energy over kB T = {x_phonon:.3f} (no unit)")
print(f"thermal maximum at energy over kB T = {x_peak:.3f} (no unit)")
print(f"P averaged over thermal spectrum = {P_thermal:.4f} (no unit)")
print(f"Debye mean of the two speeds = {debye_speed/1000:.3f} km/s")
print(f"P longitudinal = {P_l:.4f}, transverse = {P_t:.4f}")
print(f"P averaged over polarizations = {P_modes:.4f} (no unit)")
print(f"longitudinal, full mode conversion = {P_converted:.4f} (no unit)")
print(f"P, speed 10% lower = {flux_mean(a/0.9**2):.4f}, "
      f"10% higher = {flux_mean(a/1.1**2):.4f}")
print(f"k times correlation length = {k*corr:.3f} (no unit)")
print(f"first-order loss over a/2, zero field = {ratio_field:.4f}")
print(f"first-order loss over a/2, zero slope = {ratio_derivative:.4f}")
print(f"film/bulk conductivity, non-specular part fully diffuse, p(theta) = {film_angle:.4f} (no unit)")
print(f"film/bulk conductivity, non-specular part fully diffuse, constant P = {film_constant:.4f} (no unit)")
print("all assertions hold")
```

Running it gives:

```
EXAMPLE INPUTS (rough values, regime of NaCl near 2 K)
phonon wavelength = 20.0 nm
rms wall height sigma = 1.0 nm
wall correlation length = 20.0 nm
mean sound speed = 3.0 km/s
longitudinal sound speed = 4.5 km/s
transverse sound speed = 2.6 km/s
temperature = 2.0 K
film thickness = 200 nm
bulk mean free path = 20000 nm
MAIN RESULT
wavenumber k = 0.3142 rad/nm
a = 4 k^2 sigma^2 = 0.3948 (no unit)
flux-averaged specularity P = 0.8262 (no unit)
small-a series to a^2 = 0.8286 (no unit)
normal-incidence value exp(-a) = 0.6738 (no unit)
density average = 0.8826 (no unit)
half of specular flux beyond angle = 47.81 degrees
ROUGHNESS TABLE: sigma (nm), a, exp(-a), P, density average
0.5 nm  0.0987  9.060e-01  0.9522  0.9681
1.0 nm  0.3948  6.738e-01  0.8262  0.8826
2.0 nm  1.5791  2.062e-01  0.5027  0.6520
4.0 nm  6.3165  1.806e-03  0.1580  0.3525
COUNTING TEST
phonons launched = 2000000, reaching wall = 501423
counted P at example a = 0.8263
SIZE OF NEGLECTED EFFECTS
phonon frequency = 150.0 GHz
phonon energy over kB T = 3.599 (no unit)
thermal maximum at energy over kB T = 3.830 (no unit)
P averaged over thermal spectrum = 0.7176 (no unit)
Debye mean of the two speeds = 2.886 km/s
P longitudinal = 0.9172, transverse = 0.7778
P averaged over polarizations = 0.7977 (no unit)
longitudinal, full mode conversion = 0.7997 (no unit)
P, speed 10% lower = 0.7915, 10% higher = 0.8533
k times correlation length = 6.283 (no unit)
first-order loss over a/2, zero field = 0.8840
first-order loss over a/2, zero slope = 1.1723
film/bulk conductivity, non-specular part fully diffuse, p(theta) = 0.4671 (no unit)
film/bulk conductivity, non-specular part fully diffuse, constant P = 0.2005 (no unit)
all assertions hold
```
